# Random Hopping at Zero Energy: Localization Without an Exponential Law: a numerical check

```python
"""
Result under test: in a chain with independent random nearest-neighbour
hoppings t_n and no site energies, the log-amplitude at energy zero is an
unbiased random walk of variance sigma^2 per site, sigma^2 = Var(ln t).
Typical decay is then exponential in the square root of distance, while the
mean transmission falls as 1/sqrt(number of bonds).
Symbols: gamma = growth rate of ln|psi| per site, xi = spacing/gamma,
X = alternating sum of ln t, T = transmission between clean leads.
Energy unit of the numerics: the geometric-mean hopping for log-normal
hoppings, the arithmetic-mean hopping for box-distributed ones.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded

rng = np.random.default_rng(12345)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def log_growth(checkpoints, sigma, energy=0.0, site_sd=0.0,
               dimer=0.0, ladder=False, chains=1000):
    """Per-chain log norm of the recursion at checkpoints (multiples of 8).
    ladder=True follows one sublattice of two coupled chains at energy 0:
    every equation then contains three fresh hoppings."""
    older, old = np.ones(chains), np.ones(chains)
    log_norm = np.zeros(chains)
    back = np.exp(sigma * rng.standard_normal(chains))
    records = []
    for step in range(1, checkpoints[-1] + 1):
        shift = 0.5 * dimer * (-1) ** step
        ahead = np.exp(sigma * rng.standard_normal(chains) + shift)
        diagonal = energy
        if ladder:
            back = np.exp(sigma * rng.standard_normal(chains))
            diagonal = -np.exp(sigma * rng.standard_normal(chains))
        elif site_sd > 0:
            diagonal = energy - site_sd * rng.standard_normal(chains)
        new = (diagonal * old - back * older) / ahead
        older, old, back = old, new, ahead
        if step % 8 == 0:
            scale = np.maximum(np.abs(older), np.abs(old))
            older, old = older / scale, old / scale
            log_norm = log_norm + np.log(scale)
        if step in checkpoints:
            records.append(log_norm.copy())
    return records


def decay_rate(start, stop, sigma, **options):
    """Mean growth rate per site after a burn-in, and its standard error."""
    first, last = log_growth((start, stop), sigma, **options)
    rates = (last - first) / (stop - start)
    return rates.mean(), rates.std(ddof=1) / np.sqrt(rates.size)


# Box-distributed hoppings: a non-Gaussian case for the general laws.
low, high = 0.5, 1.5
mean_log = quad(np.log, low, high)[0] / (high - low)
var_log = quad(lambda t: (np.log(t) - mean_log) ** 2, low, high)[0]
var_log /= high - low
sigma_box = np.sqrt(var_log)

# Zero mode: diagonalization against the product of hopping ratios.
hops = rng.uniform(low, high, 100)
levels, vectors = eigh_tridiagonal(np.zeros(101), hops)
middle = np.argmin(np.abs(levels))
walk = np.concatenate(([0.0], np.cumsum(np.log(hops[0::2] / hops[1::2]))))
profile = np.exp(walk - walk.max())
profile /= np.linalg.norm(profile)
zero_mode_error = np.max(np.abs(np.abs(vectors[0::2, middle]) - profile))
assert abs(levels[middle]) < 1e-12
assert zero_mode_error < 1e-8
assert np.max(np.abs(vectors[1::2, middle])) < 1e-8

# Transmission: full Green function against 1/cosh^2 X.
transmission_error = 0.0
for bonds in (1, 2, 7, 30, 41):
    for sample in range(10):
        hops = rng.uniform(low, high, bonds)
        matrix = (np.diag(hops, 1) + np.diag(hops, -1)).astype(complex)
        matrix[0, 0] -= 1j
        matrix[-1, -1] -= 1j
        green = np.linalg.inv(-matrix)
        direct = 4 * abs(green[0, -1]) ** 2
        x_value = np.sum((-1.0) ** np.arange(bonds) * np.log(hops))
        error = abs(direct - 1 / np.cosh(x_value) ** 2)
        transmission_error = max(transmission_error, error)
assert transmission_error < 1e-10

# Typical and mean transmission of 400 bonds, sampled against the laws.
bonds = 400
x_samples = np.zeros(20000)
for bond in range(bonds):
    x_samples += (-1) ** bond * np.log(rng.uniform(low, high, 20000))
log_t = -2 * np.log(np.cosh(x_samples))
sampled_log_t = log_t.mean()
sampled_mean_t = np.exp(log_t).mean()
law_log_t = -2 * sigma_box * np.sqrt(2 * bonds / np.pi) + 2 * np.log(2)
law_mean_t = np.sqrt(2 / (np.pi * bonds)) / sigma_box
# Tolerances cover sampling noise and the next terms in 1/sqrt(bonds).
assert abs(sampled_log_t - law_log_t) < 0.35
assert abs(sampled_mean_t / law_mean_t - 1) < 0.08

# Fall from the maximum of the zero mode: added drop from 50 to 200 sites.
cells, near, far = 3000, 25, 100
drops = []
for batch in range(4):
    pair = rng.uniform(low, high, (2, 600, cells))
    walks = np.cumsum(np.log(pair[0] / pair[1]), axis=1)
    for path in walks:
        top = int(np.argmax(path))
        if cells // 4 < top < 3 * cells // 4:
            drops.append(path[top - near] - path[top - far])
            drops.append(path[top + near] - path[top + far])
sampled_drop = np.mean(drops)
law_drop = 2 * sigma_box * np.sqrt(2 / np.pi)
law_drop *= np.sqrt(2 * far) - np.sqrt(2 * near)
# Tolerance: about 2 % noise and 2 % from the finite chain length.
assert abs(sampled_drop / law_drop - 1) < 0.10

# Energy law: 1/gamma grows by ln(E2/E1)/sigma^2 (here sigma = 1).
energy_high, energy_low = 1e-3, 1e-9
rate_high, _ = decay_rate(4000, 12000, 1.0, energy=energy_high)
rate_low, _ = decay_rate(4000, 12000, 1.0, energy=energy_low)
inverse_gain = 1 / rate_low - 1 / rate_high
law_gain = np.log(energy_high / energy_low)
# Tolerance: about 2 % noise and 2 % from higher terms in 1/Lambda.
assert abs(inverse_gain / law_gain - 1) < 0.07

# Worked example: rough parameters of a metal s-orbital path in an oxide.
spacing_nm, mass_ratio = 0.33, 0.34
distance_sd_nm, hop_decay_nm = 0.025, 0.10
temperature, site_sd_ev, edge_offset_ev = 300.0, 0.10, 0.10
field_mv_cm = 0.01
hop_ev = const.hbar ** 2 / (2 * mass_ratio * const.m_e
                            * (spacing_nm * 1e-9) ** 2) / const.e
sigma = distance_sd_nm / hop_decay_nm
thermal_ev = const.k * temperature / const.e

# Growth over four times the length: factor 2 (walk) or 4 (exponential).
pure = log_growth((2000, 8000), sigma)
mixed = log_growth((2000, 8000), sigma, site_sd=site_sd_ev / hop_ev)
ratio_pure = pure[1].mean() / pure[0].mean()
ratio_mixed = mixed[1].mean() / mixed[0].mean()
assert abs(ratio_pure - 2) < 0.2
assert abs(ratio_mixed - 4) < 0.4

# Alternating mean bond strength restores exponential decay.
dimer = 0.10
rate_dimer, _ = decay_rate(2000, 4000, sigma, dimer=dimer)
assert abs(rate_dimer - dimer / 2) < 0.001

# Two coupled chains: sublattice recursion against a full linear solve.
rate_ladder, error_ladder = decay_rate(1000, 4000, sigma, ladder=True)
columns, solved = 2001, []
for sample in range(100):
    size = 2 * columns
    legs = np.exp(sigma * rng.standard_normal(size - 2))
    rungs = np.exp(sigma * rng.standard_normal(size - 1))
    rungs[1::2] = 0.0
    band = np.zeros((5, size))
    band[0, 2:], band[4, :-2] = legs, legs
    band[1, 1:], band[3, :-1] = rungs, rungs
    source = np.zeros(size)
    source[0] = 1.0
    response = solve_banded((2, 2), band, source)
    solved.append(-np.log(abs(response[-1])) / columns)
solved_ladder = np.mean(solved)
assert rate_ladder > 10 * error_ladder
assert abs(solved_ladder / rate_ladder - 1) < 0.10

print("TESTS")
show("sigma of ln t, box hoppings 0.5 to 1.5", sigma_box)
show("zero mode, largest amplitude error", zero_mode_error, "", 2)
show("transmission, largest error", transmission_error, "", 2)
show("mean ln T, 400 bonds, sampled", sampled_log_t)
show("mean ln T, 400 bonds, law", law_log_t)
show("mean T, 400 bonds, sampled", sampled_mean_t, "", 3)
show("mean T, 400 bonds, law", law_mean_t, "", 3)
show("drop from peak, 50 to 200 sites, sampled", sampled_drop, "", 3)
show("drop from peak, 50 to 200 sites, law", law_drop, "", 3)
show("gain of 1/gamma, E 1e-3 to 1e-9, sampled", inverse_gain, "sites", 3)
show("gain of 1/gamma, E 1e-3 to 1e-9, law", law_gain, "sites", 3)
show("log growth ratio at 4x length, pure hopping", ratio_pure, "", 3)
show("log growth ratio at 4x length, site disorder", ratio_mixed, "", 3)
show("gamma for alternation 0.10", rate_dimer, "per site", 3)
show("gamma of ladder, recursion", rate_ladder, "per site", 3)
show("gamma of ladder, linear solve", solved_ladder, "per site", 3)

print("EXAMPLE")
show("site spacing", spacing_nm, "nm")
show("effective mass", mass_ratio, "electron masses")
show("spread of distance", distance_sd_nm, "nm")
show("decay length of hopping", hop_decay_nm, "nm")
show("hopping t", hop_ev, "eV", 3)
show("sigma of ln t", sigma)
show("disorder energy sigma^2 t", sigma ** 2 * hop_ev * 1e3, "meV", 3)
first_change = sigma * np.sqrt(2 * 100 / np.pi)
for bonds in (100, 400, 1600):
    width = sigma * np.sqrt(bonds)

    def weight(x):
        return 2 * np.exp(-0.5 * (x / width) ** 2) / (
            width * np.sqrt(2 * np.pi))

    def log_transmission(x):
        return -2 * (np.logaddexp(x, -x) - np.log(2))

    mean_t = quad(lambda x: weight(x) * np.exp(log_transmission(x)),
                  0, 10 * width, limit=300)[0]
    mean_log_t = quad(lambda x: weight(x) * log_transmission(x),
                      0, 10 * width, limit=300)[0]
    change = width * np.sqrt(2 / np.pi)
    print(f"length {bonds * spacing_nm:.0f} nm, {bonds} bonds:")
    show("  mean size of log-amplitude change", change)
    show("  exp(-mean size of change)", np.exp(-change), "", 3)
    show("  factor from the peak, leading law", np.exp(-2 * change), "", 3)
    show("  false exponential law from 33 nm",
         np.exp(-first_change * bonds / 100), "", 3)
    show("  typical T", np.exp(mean_log_t), "", 3)
    show("  mean T", mean_t, "", 3)

print("NEGLECTED EFFECTS (xi = amplitude decay length)")
cases = [
    ("xi at E = 1 ueV", dict(energy=1e-6 / hop_ev)),
    ("xi at E = 1 meV", dict(energy=1e-3 / hop_ev)),
    ("xi at E = kT, 300 K", dict(energy=thermal_ev / hop_ev)),
    ("xi at E = 0, site disorder 0.10 eV", dict(site_sd=site_sd_ev / hop_ev)),
    ("xi 0.10 eV above clean band bottom",
     dict(energy=-2 + edge_offset_ev / hop_ev)),
]
worst_error = error_ladder / rate_ladder
for label, options in cases:
    rate, error = decay_rate(4000, 12000, sigma, **options)
    assert rate > 10 * error
    worst_error = max(worst_error, error / rate)
    show(label, spacing_nm / rate, "nm", 2)
show("xi at E = 0, two coupled chains", spacing_nm / rate_ladder, "nm", 2)
show("largest standard error of these xi", 100 * worst_error, "%", 2)
show("kT at 300 K", thermal_ev * 1e3, "meV", 3)
show("clean-chain thermal length 2ta/kT", 2 * hop_ev * spacing_nm / thermal_ev, "nm", 3)
# 1 MV/cm equals 0.1 V/nm.
tilt_ev = field_mv_cm * 0.1 * 100 * spacing_nm
show("tilt over 33 nm at 0.01 MV/cm", tilt_ev * 1e3, "meV", 3)
show("band centre above clean band bottom", 2 * hop_ev, "eV", 3)
print("verified")
```

Printed output:

```
TESTS
sigma of ln t, box hoppings 0.5 to 1.5: 0.3079
zero mode, largest amplitude error: 1.2e-15
transmission, largest error: 1.6e-15
mean ln T, 400 bonds, sampled: -8.556
mean ln T, 400 bonds, law: -8.44
mean T, 400 bonds, sampled: 0.131
mean T, 400 bonds, law: 0.13
drop from peak, 50 to 200 sites, sampled: 3.29
drop from peak, 50 to 200 sites, law: 3.47
gain of 1/gamma, E 1e-3 to 1e-9, sampled: 13.5 sites
gain of 1/gamma, E 1e-3 to 1e-9, law: 13.8 sites
log growth ratio at 4x length, pure hopping: 1.94
log growth ratio at 4x length, site disorder: 3.94
gamma for alternation 0.10: 0.0499 per site
gamma of ladder, recursion: 0.0325 per site
gamma of ladder, linear solve: 0.0337 per site
EXAMPLE
site spacing: 0.33 nm
effective mass: 0.34 electron masses
spread of distance: 0.025 nm
decay length of hopping: 0.1 nm
hopping t: 1.03 eV
sigma of ln t: 0.25
disorder energy sigma^2 t: 64.3 meV
length 33 nm, 100 bonds:
  mean size of log-amplitude change: 1.995
  exp(-mean size of change): 0.136
  factor from the peak, leading law: 0.0185
  false exponential law from 33 nm: 0.136
  typical T: 0.0576
  mean T: 0.301
length 132 nm, 400 bonds:
  mean size of log-amplitude change: 3.989
  exp(-mean size of change): 0.0185
  factor from the peak, leading law: 0.000343
  false exponential law from 33 nm: 0.000343
  typical T: 0.0012
  mean T: 0.157
length 528 nm, 1600 bonds:
  mean size of log-amplitude change: 7.979
  exp(-mean size of change): 0.000343
  factor from the peak, leading law: 1.17e-07
  false exponential law from 33 nm: 1.38e-14
  typical T: 4.4e-07
  mean T: 0.0795
NEGLECTED EFFECTS (xi = amplitude decay length)
xi at E = 1 ueV: 64 nm
xi at E = 1 meV: 29 nm
xi at E = kT, 300 K: 15 nm
xi at E = 0, site disorder 0.10 eV: 14 nm
xi 0.10 eV above clean band bottom: 2.1 nm
xi at E = 0, two coupled chains: 10 nm
largest standard error of these xi: 0.98 %
kT at 300 K: 25.9 meV
clean-chain thermal length 2ta/kT: 26.3 nm
tilt over 33 nm at 0.01 MV/cm: 33 meV
band centre above clean band bottom: 2.06 eV
verified
```
